# Why an untapered periodogram can show a false inverse-square tail: test program

```python
# Result under test: the untapered periodogram of a finite rough edge has mean
#   E[P(k)] ~ S(k) + 2 sigma^2 / (L k^2)   for k*xi >> 1,
# where the last term is false and comes from the endpoint mismatch D = x(L)-x(0).
# x: edge deviation (nm), sigma: its rms, xi: blur length, L: edge length,
# step: sampling step, k: wavenumber (rad/nm), S: two-sided spectrum (nm^3),
# S(k) = integral of R(t) exp(-i k t) dt, with R the autocovariance (nm^2).
import numpy as np
from scipy.integrate import quad
from scipy.linalg import toeplitz
from scipy.optimize import brentq
from scipy.special import k1 as bessel_k1

sigma, xi, L, step = 1.2, 20.0, 1000.0, 1.0
N = int(round(L / step))


def cov(t):
    a = np.abs(t) / xi
    return sigma**2 * (1 + a) * np.exp(-a)


def true_psd(k):
    return 4 * sigma**2 * xi / (1 + (k * xi)**2)**2


def mean_formula(k, length):
    u = k * xi
    false_part = (2 * sigma**2 * xi**2 / length
                  * (u**4 + 6 * u**2 - 3) / (1 + u**2)**3)
    return true_psd(k) + false_part


def mean_by_quadrature(k, length, covariance):
    value = quad(lambda t: (1 - t / length) * covariance(t), 0, length,
                 weight='cos', wvar=k, limit=500, epsabs=1e-11)[0]
    return 2 * value


# --- the model covariance: white noise smoothed by an exponential kernel
def kernel_overlap(t):
    f = lambda v: np.exp(-(abs(v) + abs(v - t)) / xi)
    return quad(f, -600, 600 + t, points=[0, t], limit=300)[0]


for t in (10.0, 35.0):
    assert abs(kernel_overlap(t) / kernel_overlap(0.0)
               - cov(t) / cov(0.0)) < 1e-6
for k in (0.02, 0.1, 0.5):
    s_num = 2 * quad(cov, 0, 1500, weight='cos', wvar=k, limit=500,
                     epsabs=1e-11)[0]
    assert abs(s_num / true_psd(k) - 1) < 1e-5

# --- closed form of the mean periodogram, at two lengths, also off the DFT grid
for length in (L, 2 * L):
    for k in (0.05, 0.2, 0.5033, 1.0, 2.0):
        q = mean_by_quadrature(k, length, cov)
        assert abs(q / mean_formula(k, length) - 1) < 1e-4

# --- limiting slope -2 of the continuous mean periodogram
k_far = 5.0
p_hi = mean_by_quadrature(k_far * 1.01, L, cov)
p_lo = mean_by_quadrature(k_far / 1.01, L, cov)
slope_far = np.log(p_hi / p_lo) / np.log(1.01**2)
assert abs(slope_far + 2) < 0.05

# --- crossover where the false part equals the true spectrum
k_cross_simple = np.sqrt(2 * L / xi**3)
k_cross = brentq(lambda k: mean_formula(k, L) - 2 * true_psd(k), 0.1, 3.0)
assert abs(k_cross / k_cross_simple - 1) < 0.05

# --- other spectra: exponential covariance (k^-2) and roughness exponent 1 (k^-3)
k_ref = 1.0
cov_exp = lambda t: sigma**2 * np.exp(-t / xi)
psd_exp = 2 * sigma**2 * xi / (1 + (k_ref * xi)**2)
excess_exp = mean_by_quadrature(k_ref, L, cov_exp) / psd_exp - 1
assert abs(excess_exp / (xi / L) - 1) < 0.03


def cov_one(t):
    a = max(t, 1e-10) / xi
    return sigma**2 * a * bessel_k1(a)


psd_one = np.pi * sigma**2 * xi / (1 + (k_ref * xi)**2)**1.5
excess_one = mean_by_quadrature(k_ref, L, cov_one) / psd_one - 1
assert abs(excess_one / (2 * k_ref * xi**2 / (np.pi * L)) - 1) < 0.06
k_cross_one = np.pi * L / (2 * xi**2)

# --- sampled edge: exact mean periodograms from the covariance
lag = np.arange(N)
m = np.arange(1, N // 2)
k_grid = 2 * np.pi * m / L
cosines = np.cos(np.outer(k_grid, lag * step))
double = np.where(lag == 0, 1.0, 2.0)
R = cov(lag * step)
triangle = 1 - lag / N
raw_mean = step * cosines @ (double * triangle * R)
images = np.arange(-200, 201)[:, None] * 2 * np.pi / step
sampled_true = true_psd(k_grid[None, :] + images).sum(axis=0)
jump_shape = step**2 / (4 * L * np.sin(k_grid * step / 2)**2)
false_tail = 2 * sigma**2 * jump_shape
band = (k_grid >= 1.0) & (k_grid <= 2.5)
assert np.max(np.abs((raw_mean - sampled_true)[band]
                     / false_tail[band] - 1)) < 0.02

hann = np.sin(np.pi * lag / N)**2
hann_acf = np.correlate(hann, hann, 'full')[N - 1:]
hann_mean = step * cosines @ (double * hann_acf * R) / np.sum(hann**2)
assert np.max(np.abs(hann_mean[band] / sampled_true[band] - 1)) < 0.01

R_diff = 2 * R - cov((lag - 1) * step) - cov((lag + 1) * step)
matched_mean = (step * cosines @ (double * triangle * R_diff)
                / (4 * np.sin(k_grid * step / 2)**2))
matched_bias = np.mean(matched_mean[band] / sampled_true[band]) - 1
assert abs(matched_bias) < 0.03

# --- fitted log-log slopes
fit = (k_grid >= 1.0) & (k_grid <= 2.0)
log_slope = lambda p: np.polyfit(np.log(k_grid[fit]), np.log(p[fit]), 1)[0]
slope_true, slope_raw = log_slope(sampled_true), log_slope(raw_mean)
slope_hann = log_slope(hann_mean)
assert slope_true < -3.7 and -2.5 < slope_raw < -1.5
assert abs(slope_hann - slope_true) < 0.05

# --- simulated edges drawn from the covariance matrix (no spectrum used)
rng = np.random.default_rng(7)
n_edges = 4000
C = toeplitz(cov(np.arange(N + 1) * step))
edges = rng.standard_normal((n_edges, N + 1)) @ np.linalg.cholesky(C).T
D = edges[:, N] - edges[:, 0]


def periodogram(samples):
    return np.abs(step * np.fft.rfft(samples, axis=-1)[..., 1:N // 2])**2 / L


# summation by parts, one edge, complex amplitudes
phase = np.exp(-1j * k_grid * step)
direct = np.fft.rfft(edges[0, :N])[1:N // 2]
steps_ft = np.exp(-1j * np.outer(k_grid, np.arange(1, N + 1) * step)) \
    @ np.diff(edges[0])
assert np.allclose(direct, (steps_ft - D[0]) / (1 - phase), atol=1e-7)

P_raw = periodogram(edges[:, :N])[:, band]
P_matched = periodogram(edges[:, :N] - np.outer(D, lag / N))[:, band]
P_hann = periodogram(edges[:, :N] * hann)[:, band] / np.mean(hann**2)
S_band, g_band = sampled_true[band], jump_shape[band]
sim_raw = np.mean(P_raw.mean(axis=0) / S_band)
sim_matched = np.mean(P_matched.mean(axis=0) / S_band)
sim_hann = np.mean(P_hann.mean(axis=0) / S_band)
exact_raw = np.mean(raw_mean[band] / S_band)
assert abs(sim_raw / exact_raw - 1) < 0.10      # D^2 scatter is about 2 percent
assert abs(sim_matched - 1 - matched_bias) < 0.02
assert abs(sim_hann - 1) < 0.02

# the tail follows D^2 edge by edge
order = np.argsort(np.abs(D))
small, large = order[:n_edges // 4], order[-n_edges // 4:]
excess = lambda rows: np.mean(P_raw[rows].mean(axis=0) - S_band)
predict = lambda rows: np.mean(D[rows]**2) * np.mean(g_band)
assert abs(excess(large) / predict(large) - 1) < 0.05
assert abs(excess(small) - predict(small)) < 0.03 * np.mean(false_tail[band])
ratio_small = np.mean(P_raw[small].mean(axis=0) / S_band)
ratio_large = np.mean(P_raw[large].mean(axis=0) / S_band)

# least-squares line removal leaves the mismatch
centred = np.arange(N + 1) - N / 2
slopes = edges @ centred / (centred @ centred)
P_ls = periodogram((edges - np.outer(slopes, centred))[:, :N])[:, band]
tail_kept = (np.mean(P_ls.mean(axis=0) - S_band)
             / np.mean(P_raw.mean(axis=0) - S_band))
pick = -centred * N / (centred @ centred)
pick[N] += 1
pick[0] -= 1
mismatch_kept = (pick @ C @ pick) / (2 * sigma**2)
assert abs(tail_kept - mismatch_kept) < 0.10

# --- neglected effects
noise_rms, tilt_deg, blur = 0.5, 0.5, 1.0
floor = noise_rms**2 * step
noise = noise_rms * rng.standard_normal((2000, N))
P_noise = periodogram(noise).mean(axis=0)
noise_low, noise_high = P_noise[:50].mean(), P_noise[-50:].mean()
assert abs(noise_low / floor - 1) < 0.03 and abs(noise_high / floor - 1) < 0.03

tilt_jump = L * np.tan(np.radians(tilt_deg))
ramp = periodogram(tilt_jump * lag / N)
assert np.allclose(ramp, tilt_jump**2 * jump_shape, rtol=1e-6)

v = np.linspace(-12, 12, 2401)
weight = np.exp(-v**2 / (4 * blur**2))
weight /= weight.sum()
R_blur = cov(lag[:, None] * step - v[None, :]) @ weight
blur_mean = step * cosines @ (double * triangle * R_blur)
rows = [31, 79, 159, 319]
i_c, i_far = rows[1], rows[3]
blur_tail = 2 * R_blur[0] * jump_shape[i_far]
assert abs(blur_mean[i_far] / blur_tail - 1) < 0.03
edges_needed = ((raw_mean[i_c] + floor) / false_tail[i_c])**2
alias_part = sampled_true[i_far] / true_psd(k_grid[i_far]) - 1

print(f"rms roughness sigma = {sigma} nm; blur length xi = {xi} nm")
print(f"edge length L = {L} nm; sampling step = {step} nm; N = {N}")
print(f"Nyquist wavenumber = {np.pi/step:.4f} rad/nm")
print(f"mean-square endpoint mismatch 2 sigma^2 = {2*sigma**2:.3f} nm^2")
print(f"same, from {n_edges} simulated edges = {np.mean(D**2):.3f} nm^2")
print(f"crossover, simple formula = {k_cross_simple:.4f} rad/nm")
print(f"crossover, full mean formula = {k_cross:.4f} rad/nm")
print(f"period at full crossover = {2*np.pi/k_cross:.2f} nm")
print("Sampled-edge mean spectra in nm^3 (true includes aliasing):")
for i in rows:
    print(f" m={m[i]} k={k_grid[i]:.4f} rad/nm: true {sampled_true[i]:.4e}, "
          f"raw {raw_mean[i]:.4e},")
    print(f"   false-tail formula {false_tail[i]:.4e}, "
          f"Hann {hann_mean[i]:.4e}")
print(f"log slope 1-2 rad/nm: true {slope_true:.3f}, raw {slope_raw:.3f}, "
      f"Hann {slope_hann:.3f}")
print(f"exponent alpha=(-slope-1)/2: true {(-slope_true-1)/2:.3f}, "
      f"raw {(-slope_raw-1)/2:.3f}")
print(f"continuous raw log slope at {k_far} rad/nm = {slope_far:.3f}")
print("Simulated spectrum / true spectrum, mean over 1-2.5 rad/nm:")
print(f" raw {sim_raw:.2f} (exact mean {exact_raw:.2f})")
print(f" endpoint line removed {sim_matched:.4f} "
      f"(exact mean {1+matched_bias:.4f})")
print(f" Hann taper {sim_hann:.4f}")
print(f" quarter of edges with smallest |D|: {ratio_small:.2f}")
print(f" quarter of edges with largest |D|: {ratio_large:.2f}")
print(f"tail left after least-squares line removal = {tail_kept:.3f}")
print(f"mismatch D^2 left, exact = {mismatch_kept:.3f} (fractions)")
print(f"exponential covariance, k={k_ref}: false/true = {excess_exp:.4f}, "
      f"xi/L = {xi/L:.4f}")
print(f"roughness exponent 1, k={k_ref}: false/true = {excess_one:.4f}, "
      f"formula {2*k_ref*xi**2/(np.pi*L):.4f}")
print(f"roughness exponent 1: crossover = {k_cross_one:.3f} rad/nm")
print(f"noise rms (rough) = {noise_rms} nm; noise floor = {floor:.4f} nm^3")
print(f"simulated noise spectrum: low k {noise_low:.4f}, "
      f"high k {noise_high:.4f} nm^3")
print(f"floor / false tail at k={k_grid[i_c]:.4f} rad/nm = "
      f"{floor/false_tail[i_c]:.1f}")
print(f"edges for one-bin error equal to tail there = {edges_needed:.0f}")
print(f"noise rms whose floor equals tail there = "
      f"{np.sqrt(false_tail[i_c]/step):.3f} nm")
print(f"rotation {tilt_deg} deg: endpoint jump = {tilt_jump:.2f} nm")
print(f"rotation tail at k={k_grid[i_c]:.4f} rad/nm = {ramp[i_c]:.4f} nm^3")
print(f"rotation tail / random false tail = "
      f"{tilt_jump**2/(2*sigma**2):.1f}")
print(f"beam blur rms (rough) = {blur} nm; variance lost = "
      f"{100*(1-R_blur[0]/sigma**2):.3f} percent")
print(f"blur at k={k_grid[i_far]:.4f} rad/nm: true spectrum times "
      f"{np.exp(-(k_grid[i_far]*blur)**2):.4f},")
print(f"   raw mean times {blur_mean[i_far]/raw_mean[i_far]:.4f}")
print(f"aliased share added to true spectrum there = "
      f"{100*alias_part:.2f} percent")
print("all tests passed")
```

It prints:

```
rms roughness sigma = 1.2 nm; blur length xi = 20.0 nm
edge length L = 1000.0 nm; sampling step = 1.0 nm; N = 1000
Nyquist wavenumber = 3.1416 rad/nm
mean-square endpoint mismatch 2 sigma^2 = 2.880 nm^2
same, from 4000 simulated edges = 2.819 nm^2
crossover, simple formula = 0.5000 rad/nm
crossover, full mean formula = 0.4876 rad/nm
period at full crossover = 12.89 nm
Sampled-edge mean spectra in nm^3 (true includes aliasing):
 m=32 k=0.2011 rad/nm: true 3.9075e-01, raw 4.7189e-01,
   false-tail formula 7.1482e-02, Hann 3.9186e-01
 m=80 k=0.5027 rad/nm: true 1.1060e-02, raw 2.3023e-02,
   false-tail formula 1.1642e-02, Hann 1.1065e-02
 m=160 k=1.0053 rad/nm: true 7.0270e-04, raw 3.8259e-03,
   false-tail formula 3.1023e-03, Hann 7.0279e-04
 m=320 k=2.0106 rad/nm: true 4.6408e-05, raw 1.0578e-03,
   false-tail formula 1.0100e-03, Hann 4.6410e-05
log slope 1-2 rad/nm: true -3.931, raw -1.849, Hann -3.931
exponent alpha=(-slope-1)/2: true 1.465, raw 0.425
continuous raw log slope at 5.0 rad/nm = -2.020
Simulated spectrum / true spectrum, mean over 1-2.5 rad/nm:
 raw 17.88 (exact mean 18.23)
 endpoint line removed 1.0181 (exact mean 1.0171)
 Hann taper 0.9999
 quarter of edges with smallest |D|: 1.63
 quarter of edges with largest |D|: 48.91
tail left after least-squares line removal = 0.964
mismatch D^2 left, exact = 0.980 (fractions)
exponential covariance, k=1.0: false/true = 0.0199, xi/L = 0.0200
roughness exponent 1, k=1.0: false/true = 0.2601, formula 0.2546
roughness exponent 1: crossover = 3.927 rad/nm
noise rms (rough) = 0.5 nm; noise floor = 0.2500 nm^3
simulated noise spectrum: low k 0.2504, high k 0.2498 nm^3
floor / false tail at k=0.5027 rad/nm = 21.5
edges for one-bin error equal to tail there = 550
noise rms whose floor equals tail there = 0.108 nm
rotation 0.5 deg: endpoint jump = 8.73 nm
rotation tail at k=0.5027 rad/nm = 0.3079 nm^3
rotation tail / random false tail = 26.4
beam blur rms (rough) = 1.0 nm; variance lost = 0.232 percent
blur at k=2.0106 rad/nm: true spectrum times 0.0176,
   raw mean times 0.9545
aliased share added to true spectrum there = 5.47 percent
all tests passed
```
